# Sixteen basis matrices of a J = 3/2 quartet

**Statement.** The Hermitian 4×4 matrices acting on a $\Gamma_8$ quartet are spanned, with real coefficients, by sixteen matrices, sorted here by the cubic rotation group $O$ and by time reversal.

| Time reversal | Representation | Matrices |
|---|---|---|
| even | $A_1$ | $1$ |
| even | $E$ | $J_z^2-\tfrac54,\ J_x^2-J_y^2$ |
| even | $T_2$ | $\{J_y,J_z\},\ \{J_z,J_x\},\ \{J_x,J_y\}$ |
| odd | $A_2$ | $Q=J_xJ_yJ_z+J_zJ_yJ_x$ |
| odd | $T_1$ | $J_x,\ J_y,\ J_z$ |
| odd | $T_1$ | $J_x^3,\ J_y^3,\ J_z^3$ |
| odd | $T_2$ | $V_x=\{J_x,J_y^2-J_z^2\}$ and cyclic $V_y,V_z$ |

The five traceless even matrices, once normalized, anticommute. Every even Hermitian $H$ therefore has the levels $d_0\pm|\mathbf d|$, each a Kramers doublet if $\mathbf d\neq0$.

**Conventions.** The $J_i$ are dimensionless, with $[J_x,J_y]=iJ_z$ and cyclic, and $\{A,B\}=AB+BA$. The basis order is $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$, and $J_\pm=J_x\pm iJ_y$ have real nonnegative elements. Time reversal $\Theta$ is antiunitary, with $\Theta^2=-1$ and $\Theta J_i\Theta^{-1}=-J_i$. A matrix is even if it commutes with $\Theta$ and odd if it anticommutes. In Kronecker products of Pauli matrices the first factor distinguishes the upper from the lower pair of basis states.

## Problem 1. Count the representations

Decompose $\Gamma_8\times\Gamma_8^*$ under $O$.

**Solution.** The result is $A_1+A_2+E+2T_1+2T_2$.

A rotation by $\theta$ has the character $\chi=2\cos(3\theta/2)+2\cos(\theta/2)$ in the quartet. This is 4 for the identity, $-1$ for the eight threefold rotations, and 0 for all rotations by $\pi/2$ or $\pi$. A matrix $X$ transforms as $DXD^\dagger$, so its character is $|\chi|^2$, which takes the values 16, 1 and 0.

The group has 24 elements. A representation with character $\chi_r$ thus occurs
$$n_r=\frac{16\,\chi_r(1)+8\,\chi_r(C_3)}{24}$$
times. The pairs $(\chi_r(1),\chi_r(C_3))$ are $(1,1)$ for $A_1$ and $A_2$, $(2,-1)$ for $E$, and $(3,0)$ for $T_1$ and $T_2$. They give $n_r=1,1,1,2,2$.

## Problem 2. The five traceless even matrices

Normalize these matrices and find their anticommutators.

**Solution.** With
$$G_1=J_z^2-\tfrac54,\quad G_2=\frac{J_x^2-J_y^2}{\sqrt3},\quad G_3=\frac{\{J_y,J_z\}}{\sqrt3},\quad G_4=\frac{\{J_z,J_x\}}{\sqrt3},\quad G_5=\frac{\{J_x,J_y\}}{\sqrt3}$$
one has $\{G_a,G_b\}=2\delta_{ab}$.

The nonzero elements of $J_+$ are $\sqrt3,2,\sqrt3$, so both nonzero elements of $J_+^2$ are $2\sqrt3$. Since $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ and $\{J_x,J_y\}=(J_+^2-J_-^2)/(2i)$,
$$G_2=\sigma_x\otimes1,\qquad G_5=\sigma_y\otimes1 .$$
The squares of $m$ give $G_1=\sigma_z\otimes\sigma_z$. In $\{J_z,J_x\}$ each element of $J_x$ is multiplied by the sum of its two $m$ values, which is $2,0,-2$ down the off-diagonal. The same holds for $J_y$, hence
$$G_4=\sigma_z\otimes\sigma_x,\qquad G_3=\sigma_z\otimes\sigma_y .$$
Each of the five squares to 1. Two of them that share the first factor $\sigma_z$ have anticommuting second factors. In every other pair the first factors anticommute, while one second factor is 1. All pairs therefore anticommute.

They are even because each is of even degree in $J$ with real coefficients.

## Problem 3. Complete the basis

Show that the sixteen matrices carry the stated labels and are linearly independent.

**Solution.** *Labels.* A rotation in $O$ maps $J_i\to s_iJ_{\pi(i)}$ with signs $s_i$ and a permutation $\pi$. Its determinant is 1, so $s_xs_ys_z=\operatorname{sgn}\pi$.

- $J_i$ is a vector, $T_1$. The cubes $J_i^3$ acquire the same signs.
- The commutators give $Q=J_yJ_zJ_x+J_xJ_zJ_y$ and its cyclic counterparts, so the order of the axes does not matter. Hence $Q\to(\operatorname{sgn}\pi)\,Q$, which is $A_2$.
- $V_i\to s_i(\operatorname{sgn}\pi)V_{\pi(i)}$, which is $T_1\times A_2=T_2$. The products $\{J_y,J_z\}$ and cyclic do the same, because $s_ys_z=s_x\operatorname{sgn}\pi$.
- The squares $J_i^2$ are merely permuted. Their traceless combinations form $E$.

The odd matrices are of odd degree in $J$ with real coefficients.

*Independence.* With $J_z=\sigma_z\otimes1+\tfrac12\,1\otimes\sigma_z$,
$$Q=\tfrac{\sqrt3}{2}\{G_5,J_z\}=\tfrac{\sqrt3}{2}\,\sigma_y\otimes\sigma_z,\qquad V_z=\sqrt3\,\{G_2,J_z\}=\sqrt3\,\sigma_x\otimes\sigma_z ,$$
so neither vanishes, and rotation gives the same for $V_x,V_y$. Under the invariant product $\operatorname{tr}(XY)$, different representations and different rows are orthogonal. The two $T_2$ sets are orthogonal because $\operatorname{tr}(XY)$ is real for Hermitian matrices and changes sign under $\Theta$ when one is even and the other odd. Finally, $J_i^3$ is not proportional to $J_i$, since the eigenvalue ratio $m^3/m=m^2$ takes the two values $\tfrac94$ and $\tfrac14$. Sixteen independent matrices span the sixteen-dimensional real space of Hermitian 4×4 matrices.

## Problem 4. Levels of an even Hamiltonian

Find the spectrum of an even Hermitian $H$.

**Solution.** The levels are $E_\pm=d_0\pm|\mathbf d|$, where $H=d_0+\sum_{a=1}^5d_aG_a$ with real $d_a$.

By Problem 3, $H$ is a real combination of the sixteen matrices, and evenness removes the ten odd ones. By Problem 2 the cross terms cancel in
$$(H-d_0)^2=\sum_a d_a^2=|\mathbf d|^2 .$$
The eigenvalues of $H-d_0$ are thus $\pm|\mathbf d|$. Its trace is zero, so for $\mathbf d\ne0$ each sign occurs twice. As $\Theta$ commutes with $H$ and $\Theta^2=-1$, each pair is a Kramers doublet. For $\mathbf d=0$ the four levels coincide.

## Problem 5. The $\Gamma_8$ band of α-Sn without strain

Take a model of this band with cubic symmetry $O_h$, time reversal symmetry, and terms up to second order in $\mathbf k$. Find its levels, with energy zero at $\mathbf k=0$.

**Solution.** With $C=\hbar^2/(2m_e)$ and three real parameters $\gamma_i$,
$$E_\pm=-C\gamma_1k^2\pm2C\sqrt{\gamma_2^2k^4+3(\gamma_3^2-\gamma_2^2)S},\qquad S=k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2 .$$

Time reversal gives $\Theta H(\mathbf k)\Theta^{-1}=H(-\mathbf k)$, and inversion gives $H(-\mathbf k)=H(\mathbf k)$. So $H(\mathbf k)$ is even, and Problem 4 applies. Pairing the quadratic forms of $\mathbf k$ with matrices of the same representation and row yields one parameter each for $A_1$, $E$ and $T_2$:
$$d_0=-C\gamma_1k^2,\quad d_1=C\gamma_2(2k_z^2-k_x^2-k_y^2),\quad d_2=\sqrt3\,C\gamma_2(k_x^2-k_y^2),$$
$$(d_3,d_4,d_5)=2\sqrt3\,C\gamma_3\,(k_yk_z,\ k_zk_x,\ k_xk_y).$$
Here $d_1^2+d_2^2=4C^2\gamma_2^2(k^4-3S)$ and $d_3^2+d_4^2+d_5^2=12C^2\gamma_3^2S$, whose sum gives the root.

For numbers, assume $\gamma_1$ = −15, $\gamma_2$ = −10.5 and $\gamma_3$ = −8.5. Since $0\le S\le k^4/3$, the ratio $|\mathbf d|/(Ck^2)$ lies between $2|\gamma_3|$ = 17.0 and $2|\gamma_2|$ = 21.0. Both exceed $|\gamma_1|$. In every direction of this model one doublet rises from $\mathbf k=0$ and the other falls, and they touch there.

## Problem 6. The same band under [001] strain

Add a strain with $\varepsilon_{xx}=\varepsilon_{yy}$ and no shear, to first order and independent of $\mathbf k$. Where do all four levels meet?

**Solution.** Let $\delta=D(\varepsilon_{zz}-\varepsilon_{xx})$, where $D$ is the deformation potential defined below. For $\gamma_2<0$, $\gamma_3\ne0$ and $\delta>0$ they meet at the two points
$$\mathbf k=(0,0,\pm k_0),\qquad k_0=\sqrt{\frac{\delta}{-2C\gamma_2}},\qquad E_0=\frac{\gamma_1}{2\gamma_2}\,\delta ,$$
and for $\delta<0$ they meet nowhere.

The $A_1$ part of the strain shifts all levels equally and is absorbed in the energy zero. The $E$ part is
$$D\sum_i\varepsilon_{ii}\left(J_i^2-\tfrac54\right)=D(\varepsilon_{zz}-\varepsilon_{xx})\,G_1=\delta\,G_1,$$
because the three brackets sum to zero. Strain is even, so Problem 4 still holds, with $d_1$ replaced by $d_1+\delta$.

A fourfold level requires all five components to vanish. From $d_3=d_4=d_5=0$, at most one $k_i$ is nonzero, and $d_2=0$ then leaves the $k_z$ axis. There the last condition is $2C\gamma_2k_z^2+\delta=0$, which has real solutions for $\delta>0$ and none for $\delta<0$. Inserting $k_0$ into $d_0$ gives $E_0$.

With the parameters of Problem 5, an assumed $D$ = 2.5 eV and $\varepsilon_{zz}-\varepsilon_{xx}$ = 0.2 percent, one finds $\delta$ = 5.00 meV. The doublets are split by $2\delta$ = 10.0 meV at $\mathbf k=0$. They meet at $k_0$ = 0.0791 nm⁻¹, at the energy $E_0$ = 3.57 meV. Reversing the sign of the strain keeps the splitting at $\mathbf k=0$ and separates the two doublets at every $\mathbf k$.